Linear-in-Temperature Conductivity from Friedel Oscillations in Two Dimensions

Boltzmann theory with a fixed scattering rate misses the leading temperature dependence of a clean, degenerate electron layer with short-range impurities, when phonon scattering is negligible. For short-range impurities and a parabolic band in two dimensions the bare rate does not depend on energy, and smooth corrections to such a picture enter as (k_BT/E_F)². For the layer treated below that is about 0.08 %. Interference between scattering by an impurity and scattering by the electron density that the impurity disturbs gives a change linear in T, here 1.8 %. Its sign is set by the spin part of the interaction.

The model has one valley, two spin states, weak impurities U(r) = uδ(r) of density n_i, and temperatures in the window ħ/τ ≪ k_BT ≪ E_F. I set ħ = k_B = 1 until the final formulas. The density of states per spin is ν₁ = m/2π, for both spins ν = m/π; v = k_F/m, E_F = k_F²/2m, n = νE_F, and 1/τ = 2πν₁n_iu². A repulsive interaction is positive.

The free retarded Green function is G(r,ε) = −(im/2)H₀(kr), with H₀ = J₀ + iY₀ and k² = 2mε. To first order in u its value at r changes by uG². Since Im H₀² = 2J₀Y₀, the density changes by

δn(r) = −(2u/π) Im ∫dε G² = (um/π) ∫₀^{k_F} k dk J₀(kr)Y₀(kr).

The function (x²/2)[J₀Y₀ + J₁Y₁] has derivative xJ₀Y₀, because J₀′ = −J₁ and J₁′ = J₀ − J₁/x, and likewise for Y. Hence, with argument z = k_Fr,

δn = (uνk_F²/2)[J₀Y₀ + J₁Y₁].

At large z the leading oscillating parts of the two products cancel. With the next term kept, H₀² ≈ −(2i/πz)e^{2iz}(1 − i/4z) and H₁² ≈ (2i/πz)e^{2iz}(1 + 3i/4z). Their sum is −(2/πz²)e^{2iz}, and half its imaginary part gives J₀Y₀ + J₁Y₁ → −sin(2z)/πz². This is the Friedel oscillation,

δn → −uν sin(2k_Fr)/(2πr²).

As a test, the Fourier integral ∫q dq J₀(qr)Π(q)/ν of the static density response Π, which equals −2πδn/uν, was evaluated at k_Fr = 6. It gives −0.015732 k_F², against −0.015731 k_F² from the Bessel form.

Heat averages the oscillation over chemical potentials μ′ with weight −f′. An energy shift ξ changes the phase by 2ξr/v, and the Fourier transform of −f′ gives the factor X/sinh X, X = 2πTr/v. The oscillation therefore survives out to a distance of order v/2πT. Near the backward direction the waves reflected from successive rings have a common phase. Their sum therefore interferes with the wave reflected from the impurity, and the sign of the interaction decides whether it adds or subtracts.

The Hartree potential of the disturbed density is V(q)δn(q) = −uV(q)Π(q,T). The amplitude becomes u[1 − VΠ], and to first order the rate carries the factor 1 − 2VΠ. The transport average weights it with 1 − cosθ at q = 2k sin(θ/2), and each energy with −f′ε/E_F, its share of the current. At zero temperature and chemical potential μ′ = k′²/2m,

Π = ν for q < 2k′,  Π = ν[1 − √(1 − 4k′²/q²)] for q > 2k′.

The temperature dependence comes from the square root. Let r = μ′/ε < 1 and y = sin²(θ/2), so that 1 − cosθ = 2y and dy = √(y(1−y)) dθ on each half of the circle. The angular average of the root is

(1/2π)·2∫_r^1 2y √((y−r)/y) dy/√(y(1−y)) = (2/π)∫_r^1 √((y−r)/(1−y)) dy = 1 − r.

The last step follows from y = r + (1−r)sin²α, which turns the integral into 2(1−r)∫sin²α dα = π(1−r)/2. Multiplied by ε/E_F, the loss is (ε − μ′)/E_F for ε > μ′. Both energies are distributed with weight −f′, and the mean positive difference of two such variables is the integral over z of the probability that μ′ < z < ε:

⟨(ε−μ′)₊⟩ = ∫dz [1−f(z)]f(z) = T∫dz(−f′) = T.

So the averaged response is ν(1 − T/E_F), up to terms exponentially small in E_F/T. Direct quadrature with the finite-temperature response, at T/E_F = 0.02 and 0.04, gives 1.000000 for the loss divided by T/E_F. The root acts near q = 2k_F, so the thermal part is

(δρ/ρ)_Hartree = +2νV(2k_F) T/E_F.

For repulsion the Friedel density weakens scattering; heat washes it out and the resistivity rises. The T = 0 part of the correction is absorbed in τ.

Exchange has the opposite sign and involves one spin state, hence a factor −1/2. Its matrix element is V(k−p), summed over density-matrix elements between p and p + k′ − k. Their singular part at |k′−k| = 2k_F needs both momenta on the Fermi surface, which forces p = k. Exchange thus contributes −νV(0)T/E_F, and

δρ/ρ = −ν[V(0) − 2V(2k_F)] T/E_F.

Channels of total spin follow from the identity

δ_ab δ_cd = ½[δ_ad δ_cb + σ_ad·σ_cb].

An interaction that transfers 2k_F between two electrons is, with the outgoing electrons relabelled, a small-momentum interaction with a minus sign. Writing the latter as ½Σ_q[V_ρ n_q n_−q + V_σ s_q·s_−q], with s = ψ†σψ, the identity gives

F_ρ = νV_ρ = ν[V(0) − V(2k_F)/2],  F_σ = νV_σ = −νV(2k_F)/2.

Then F_ρ + 3F_σ = ν[V(0) − 2V(2k_F)], the bracket just found: one singlet and three triplets enter with equal weight. Repulsion makes F_σ negative, since exchange favours parallel spins.

For strong interaction the small-momentum coupling must be screened, and screening depends on frequency. To include this, let the liquid drift at velocity w past the impurities. In its own frame each Fourier component of an impurity potential oscillates at ω = Q·w and delivers the power u²ω Im χ(Q,ω), where χ is the density response of the clean liquid. Equating the total to ρ(new)² and averaging (Q·w)² to Q²w²/2,

ρ = (n_iu²/2n²e²) ∫d²Q/(2π)² Q² Im χ(Q,ω)/ω,  ω → 0.

Without interaction the integral is 2πν₁²⟨Q²⟩ = 4πν₁²k_F², because Q² = 2k_F²(1 − n·n′) for unit vectors n and n′ along the two momenta. With n_iu² = 1/2πν₁τ and k_F² = 2πn this gives the Drude value m/ne²τ. The formula assumes a rigidly shifted Fermi distribution. That is the true distribution when τ is independent of energy; the interaction deforms it at first order, and dissipation, being stationary about the true distribution, changes through this at second order.

Let K(iω) be the same integral of Q²χ at Matsubara frequency ω > 0. Its term −k₁ω continues to +ik₁ω at real frequency, so the integral in ρ is k₁. One exchange of the screened interaction D(q,Ω), with vq of order T, gives two self-energy diagrams and one vertex diagram. Let s denote the sign function and a = vq·n. The energy integrals along one electron line are

g(ε) = ∫dξ G = −iπ s(ε),
I = ∫dξ G(ε)G₊(ε+Ω) = −iπ[s(ε) − s(ε+Ω)]/(iΩ − a),
J = ∫dξ G²G₊ = −I/(iΩ − a),

where G₊ is taken at momentum k + q. The second line uses partial fractions; the third uses them again together with ∫dξ G² = 0. Primes denote the other line, with frequency ε + ω and direction n′. The self-energy is −TΣ∫DG and the bare response −2TΣ∫GG′, so

δK = 4ν₁²k_F² T²Σ_εΣ_Ω ∫d²q/(2π)² D ⟨(1−n·n′)(II′ + Jg′ + gJ′)⟩.

In the vertex term both sign changes must occur at the same ε. Counting those frequencies,

TΣ_ε [s(ε)−s(ε+Ω)][s(ε+ω)−s(ε+ω+Ω)] = (2/π)(|Ω|−ω)₊,

where (x)₊ is x for x > 0 and zero otherwise. In the self-energy terms, for Ω > 0, the sum of [s(ε)−s(ε+Ω)]s(ε+ω) is (Ω − 2min(ω,Ω))/π, and its partner gives Ω/π; for Ω < 0 the two values change places. Each pair adds up to the same (2/π)(|Ω|−ω)₊.

With S² = Ω² + v²q² the angular averages are

⟨1/(iΩ−a)⟩ = −i s(Ω)/S,  ⟨1/(iΩ−a)²⟩ = −|Ω|/S³,
⟨cosφ/(iΩ−a)⟩ = (|Ω|/S − 1)/vq,

where φ is the angle between n and q. The second follows from the first by differentiation with respect to iΩ, the third by writing a = iΩ − (iΩ − a). In the self-energy terms the average over the free direction removes n·n′. Collecting factors, the sum over ε gives 2π(|Ω|−ω)₊B, with

B = 1/S² + (S−|Ω|)²/(S²v²q²) − |Ω|/S³ = 2/[S(S+|Ω|)] − |Ω|/S³,

since v²q² = (S−|Ω|)(S+|Ω|). At q = 0 this vanishes, as it must: a spatially uniform potential cannot change scattering. Explicit sums over energy, angle and frequency at three settings of Ω, ω and vq reproduce this result with a largest error of 1.1×10⁻¹⁶. Diagrams with the two force vertices on separate electron loops, joined by two small-momentum interactions, require small Q and are suppressed by the weight Q². Therefore

δK = 8πν₁²k_F² TΣ_Ω (|Ω|−ω)₊ ∫d²q/(2π)² D B.

The polarization of the clean liquid is ν⟨−a/(iΩ−a)⟩ = ν(1 − |Ω|/S), so repeated screening in a channel of strength F gives

νD = F/[1 + F(1 − |Ω|/S)].

This keeps the zeroth angular harmonic of the Landau interaction. Static spin response is then ν/(1+F), which identifies F in the triplet channel with F₀^σ. The momentum integral is W/(2πv²ν), and with S = |Ω|t and an upper cutoff Λ,

W = ∫₁^{Λ/|Ω|} dt [2/(1+t) − 1/t²] F/(1+F−F/t) = [2F/(1+F)] ln(Λ/|Ω|) + C.

For F > −1 the denominator has no zero in this range. The logarithm comes from large t, where vq ≫ |Ω| and screening is static. Averaged over the direction of q at fixed n and n′, the product of the factors 1/(iΩ − vq·n) and 1/(iΩ − vq·n′) is then concentrated near n′ = −n, where the weight 1 − n·n′ equals 2. The logarithm is thus the backscattering from the static Friedel oscillation. Dynamic screening affects the constant C, which does not contribute to the linear term.

To reach real frequency, shift the summation index by the external frequency. With Ωₙ = 2πTn,

2TΣ_{Ωₙ>ω}(Ωₙ−ω)W(Ωₙ) = 2TΣ_{n≥1} Ωₙ W(Ωₙ+ω),

and the right side is analytic for Re ω > 0. Its slope at ω = 0 is 2TΣΩₙW′(Ωₙ). Put h(Ω) = ΩW′(Ω), so h(0) = −2F/(1+F). The Euler–Maclaurin formula gives

2TΣ_{n≥1}h(Ωₙ) = ∫₀^∞ (dΩ/π) h(Ω) − T h(0) + … = constant + 2FT/(1+F) + … .

The constant is another T = 0 shift of 1/τ. The missing n = 0 term of the sum is what produces a contribution linear in T. Since k₁ is minus the slope of K,

δρ/ρ = −[8πν₁²k_F²/4πν₁²k_F²]·[2F/(1+F)]·T/(2πv²ν) = −(T/E_F) F/(1+F),

where v²ν = 2E_F/π was used. For small F this is the exchange result above. A contact repulsion with νV = 1, evaluated to first order, checks the absolute prefactor: the Friedel quadrature and the diagram sum both give δρ/ρ = 1.0000 T/E_F.

Each triplet component has the same spin trace as the singlet and contributes F₀^σ/(1+F₀^σ). In the singlet the Coulomb interaction has F_ρ = κ/q, with κ the screening wave number, so F_ρ/(1+F_ρ) → 1 when T ≪ vκ. The divergence of νD at S = |Ω| in this limit is harmless because B vanishes there. The numerical slope with a Coulomb interaction and dynamic screening is 1.0006. Using δσ/σ = −δρ/ρ and σ = e²E_Fτ/π, and restoring units,

δσ = (e²/πħ)(k_BTτ/ħ)[1 + 3F₀^σ/(1+F₀^σ)].

The bracket equals (1+4F₀^σ)/(1+F₀^σ) and changes sign at F₀^σ = −1/4. A negative F₀^σ is therefore not enough to make the conductivity fall on heating: the three triplets must outweigh the singlet. The numerically screened sums give a bracket of 0.2506 at F₀^σ = −0.20 and −0.2851 at −0.30. Without spin interaction the bracket is 1, and for large positive F₀^σ it tends to 4. As F₀^σ → −1 it diverges, but the range of the linear law shrinks, because static screening in the triplet channel sets in at vq ~ |Ω|/(1+F₀^σ), and up to that momentum F must stay constant to within 1+F₀^σ. For a strictly constant F the condition is T ≪ (1+F₀^σ)E_F; if F varies quadratically with q the power is 3/2, and if it varies linearly, as a screened Coulomb exchange does, the condition is T ≪ (1+F₀^σ)²E_F.

For an example take rough typical values for a dilute, high-mobility GaAs electron layer: density 5.0×10¹⁰ cm⁻², mobility 10⁶ cm²/Vs, mass 0.067 m_e, temperature 0.6 K, and a chosen F₀^σ = −0.35. They give E_F = 1.786 meV (20.7 K) and τ = 38.1 ps. Then ħ/k_Bτ = 0.201 K, so k_BTτ/ħ = 2.99, while k_BT/E_F = 0.0289. The layer is on the ballistic side of the window, though not deep inside it. The Friedel oscillation is damped over ħv/2πk_BT = 196 nm, well below the mean free path of 3.7 μm, so an electron usually crosses the coherent region of one impurity without being scattered by another.

The singlet contributes 77.48 μS × 2.992 = 231.8 μS. The triplets multiply this by 3(−0.35)/0.65 = −1.615, which is −374.5 μS. The sum is

δσ = −142.7 μS = −1.78 % of the Drude value 8.011 mS,

and the resistivity rises by 2.2 Ω from 124.8 Ω. Because the two terms have opposite signs and partly cancel, the result is sensitive to F₀^σ. A screened-exchange estimate for this density, with the layer taken as infinitely thin, gives −0.373 when the interaction is averaged over the Fermi circle; the bracket would then be −0.79 instead of −0.615, and the change 28 % larger. The first-order coupling derived above is instead the backscattering value −νV(2k_F)/2, which is −0.318 for the same screened interaction. It would give a bracket of −0.40 and a change 35 % smaller. The choice between these two couplings alone alters the predicted change by a factor of about two. These first-order estimates do not bound F₀^σ at r_s = 2.5: the quantum Monte Carlo spin susceptibility of an infinitely thin layer is about 2.1 times the free value there, which with the band mass means F₀^σ ≈ −0.53, a bracket of −2.4 and a change about four times larger than in the example.

The assumption of short-range impurities can fail badly in a real layer. Since the linear term comes from backscattering, a potential u(q) multiplies it by |u(2k_F)|²/⟨(1−cosθ)|u(q)|²⟩. For screened charged impurities within a layer of zero thickness this factor is 0.88, which reduces the change to about −1.6 %; the finite width of a real well lowers the factor further. For donors 40 nm away it is 0.019, leaving a linear term of about −0.03 %. In a modulation-doped structure, where remote donors can carry much of the scattering, the formula with the measured τ can therefore overestimate the linear term greatly. The bare rate then also depends on energy. For the donors at 40 nm τ grows roughly as ε^1.6, and the ordinary Boltzmann average raises the conductivity by (π²/6)(1.6)(2.6)(k_BT/E_F)² ≈ 0.6 %, which outweighs the linear term.

Some other omissions can be estimated. The logarithmic interaction terms have the scale (e²/2π²ħ)ln(E_F/k_BT) = 43.7 μS, 31 % of the calculated change, for the singlet alone; the triplets partly cancel it, and the standard diffusive weight 1 + 3[1 − ln(1+F₀^σ)/F₀^σ] = 0.31, not derived here, would leave about 13 μS. Weak localization has the same prefactor, but its logarithm contains the ratio of the dephasing time to τ, which is not evaluated here. Both matter more on cooling, as the linear term shrinks. At 0.2 K, k_BT has fallen to ħ/τ and the condition ħ/τ ≪ k_BT no longer holds. The damping length, 0.59 μm, is then still below the mean free path, so repeated impurity scattering takes over only gradually, at lower temperatures. Screened acoustic phonons, estimated for a 20 nm well with deformation and piezoelectric coupling, scatter at 1.5×10⁷ s⁻¹, 3 % of the interaction-induced change of 1/τ, when the screening is that of a layer of zero thickness; the weaker screening of the 20 nm well raises this to about 2.3×10⁷ s⁻¹, or 5 %. The Coulomb condition is well met, with ħvκ/k_BT = 242. Apart from the comparison of two couplings above, higher angular harmonics of the Landau interaction have not been sized, nor has Cooper-channel renormalization. The numerical output lists the inputs and intermediate values.

Values computed for the example and the checks

```
Friedel integral at kF r=6, Lindhard: -0.015732 kF^2
Friedel integral at kF r=6, Bessel form: -0.015731 kF^2
thermal damping, far point kF r: 38.485; T/EF: 0.01
damped amplitude, numeric / formula: 0.9997
Hartree loss slope, T/EF=0.02: 1.000000
Hartree loss slope, T/EF=0.04: 1.000000
largest diagram-sum error: 1.1e-16
static exchange slope, nu V=1: 1.0000
screened Coulomb singlet slope: 1.0006
F=-0.50: one triplet -0.9999, F/(1+F) -1.0000, total -1.9993
F=-0.30: one triplet -0.4286, F/(1+F) -0.4286, total -0.2851
F=-0.20: one triplet -0.2500, F/(1+F) -0.2500, total 0.2506
F= 1.00: one triplet 0.5000, F/(1+F) 0.5000, total 2.5006
contact HF slope, Friedel road: 1.0000
contact HF slope, channel road: 1.0000
GaAs electron layer, rough typical inputs
density: 5.0e+10 cm^-2
mobility: 1.0e+06 cm^2/Vs
mass: 0.067 m_e; permittivity: 12.9
temperature: 0.6 K; chosen F0sigma: -0.35
Fermi wave number: 0.0560 nm^-1
Fermi energy: 1.786 meV = 20.73 K
transport time: 38.09 ps
hbar/(kB tau): 0.201 K
kT tau/hbar: 2.992; kT/EF: 0.0289
thermal length hbar v/(2 pi kT): 196 nm
mean free path: 3689 nm
singlet: 1; triplet sum: -1.6154; bracket: -0.6154
e^2/(pi hbar): 77.48 uS
Drude conductivity: 8.011 mS
singlet part of change: 231.8 uS
triplet part of change: -374.5 uS
conductivity change: -142.7 uS = -1.78 %
resistivity: 124.83 ohm; change: 2.223 ohm
Sizes of neglected effects
rs: 2.48; screened-exchange F0sigma: -0.373
hbar v kappa/(kT): 242
phonon inputs: well 20 nm, D 8.0 eV, h14 12 MV/cm
density 5.3 g/cm3, sound 5.2, 3.0 km/s
acoustic phonon rate: 1.53e+07 s^-1
interaction change of 1/tau: 4.68e+08 s^-1
phonon / interaction: 0.033
charged impurities in layer, slope factor: 0.880
charged impurities 40 nm away, factor: 1.9e-02
e^2/(2 pi^2 hbar) ln(EF/kT): 43.7 uS
log size / conductivity change: 0.306
next order (kT/EF)^2: 0.084 %
```
